# Orbital gradient and generalized Fock matrix of QED-CASSCF: a program that tests the result

```python
"""QED-CASSCF orbital gradient, tested on LiH along its bond-breaking curve.

Result under test: for orbitals C -> C exp(-kappa), at fixed CI vector and z,
    dE/dkappa_pq = 2 (F_pq - F_qp),
    F_pq = sum_r gamma_pr ht_qr + sum_rst Gamma_prst gt_qrst
           - sqrt(W/2) sum_r tau_pr g_qr.
W      photon energy; X = b + b^dagger; z fixed displacement
D      molecular dipole along the polarization / sqrt(eps0 * volume)
g, q   one-electron integrals of D and of its one-electron square
ht, gt one- and two-electron integrals including the dipole self-energy
gamma, Gamma  photon-diagonal density matrices, summed over photon number
tau    photon-off-diagonal density matrix <E_pq X>
Internally energies are in hartree and lengths in bohr.
"""
from functools import reduce
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, expm_frechet
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, lib

lib.num_threads(1)
rng = np.random.default_rng(7)
BOHR = sc.physical_constants['Bohr radius'][0]
HARTREE = sc.physical_constants['Hartree energy'][0]
VOLUME = 1.0e-27                       # m^3
PHOTON = 0.1                           # hartree
COUPLING = np.sqrt(sc.e**2 * BOHR**2 / (sc.epsilon_0 * VOLUME * HARTREE))
NCORE, NACT, LEVELS = 1, 2, 5
ACT = slice(NCORE, NCORE + NACT)


def singlet_space(n):
    """Singlet two-electron functions and the generators E_pq, e_pqrs."""
    columns = []
    for i in range(n):
        for j in range(i + 1):
            pair = np.zeros((n, n))
            pair[i, j] += 1
            pair[j, i] += 1
            columns.append(pair.ravel() / np.linalg.norm(pair))
    basis = np.array(columns).T
    dim = basis.shape[1]
    one = np.zeros((n, n, dim, dim))
    for p in range(n):
        for q in range(n):
            unit = np.zeros((n, n))
            unit[p, q] = 1
            both = np.kron(unit, np.eye(n)) + np.kron(np.eye(n), unit)
            one[p, q] = basis.T @ both @ basis
    two = np.einsum('pqIK,rsKJ->pqrsIJ', one, one)
    two -= np.einsum('qr,psIJ->pqrsIJ', np.eye(n), one)
    return basis, one, two


PAIRS, GEN1, GEN2 = singlet_space(NACT)
NCI = PAIRS.shape[1]


def transform(eri, C):
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=(0, 0))
    return eri


def integrals(R, pol, shift=0.0):
    """LiH integrals in symmetrically orthogonalized atomic orbitals."""
    mol = gto.M(atom=[['Li', (0, 0, shift)], ['H', (0, 0, R + shift)]],
                basis='6-31g', verbose=0)
    S = mol.intor('int1e_ovlp')
    s, v = np.linalg.eigh(S)
    A = (v / np.sqrt(s)) @ v.T
    n = len(S)
    pol = np.array(pol, float)
    r = np.einsum('x,xpq->pq', pol, mol.intor('int1e_r'))
    rr = np.einsum('x,y,xypq->pq', pol, pol,
                   mol.intor('int1e_rr').reshape(3, 3, n, n))
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    nuclear = COUPLING * mol.atom_charges() @ (mol.atom_coords() @ pol)
    return SimpleNamespace(
        mol=mol, S=S, A=A, h=A @ h @ A, g=-COUPLING * A @ r @ A,
        q=COUPLING**2 * A @ rr @ A, eri=transform(mol.intor('int2e'), A),
        gnuc=nuclear, enuc=mol.energy_nuc(), W=PHOTON)


def changed(m, **new):
    return SimpleNamespace(**{**vars(m), **new})


def field(levels):
    up = np.diag(np.sqrt(np.arange(1, levels)), 1)
    return up + up.T


def dressed(m, C, z):
    """Molecular-orbital integrals with the dipole self-energy included."""
    g0 = m.gnuc - z
    g = C.T @ m.g @ C
    ht = C.T @ (m.h + g0 * m.g + 0.5 * m.q) @ C
    gt = transform(m.eri, C) + g[:, :, None, None] * g[None, None]
    k = NCORE
    FI = ht + 2 * np.einsum('pqii->pq', gt[:, :, :k, :k])
    FI = FI - np.einsum('piiq->pq', gt[:, :k, :k, :])
    return SimpleNamespace(g0=g0, g=g, ht=ht, gt=gt, FI=FI,
                           const=m.enuc + 0.5 * g0**2, W=m.W)


def ci_matrices(o, levels):
    """Joint electron-photon CI Hamiltonian and the CI matrix of D - z."""
    k = NCORE
    core = o.const + np.trace((o.ht + o.FI)[:k, :k])
    He = core * np.eye(NCI) + np.einsum('vw,vwIJ->IJ', o.FI[ACT, ACT], GEN1)
    He += 0.5 * np.einsum('vwxy,vwxyIJ->IJ', o.gt[ACT, ACT, ACT, ACT], GEN2)
    dip = (o.g0 + 2 * np.trace(o.g[:k, :k])) * np.eye(NCI)
    dip = dip + np.einsum('vw,vwIJ->IJ', o.g[ACT, ACT], GEN1)
    H = np.kron(He, np.eye(levels))
    H += np.kron(np.eye(NCI), o.W * np.diag(np.arange(levels)))
    H -= np.sqrt(o.W / 2) * np.kron(dip, field(levels))
    return H, dip


def lowest(o, levels=LEVELS):
    e, v = np.linalg.eigh(ci_matrices(o, levels)[0])
    return e[0], v[:, 0].reshape(NCI, levels)


def energy(m, C, c, z):
    H = ci_matrices(dressed(m, C, z), c.shape[1])[0]
    return c.ravel() @ H @ c.ravel()


def mean_D(m, C, c):
    dip = ci_matrices(dressed(m, C, 0.0), c.shape[1])[1]
    return np.sum(c * (dip @ c))


def densities(c):
    resolved = np.einsum('Im,vwIJ,Jn->mnvw', c, GEN1, c, optimize=True)
    X = field(c.shape[1])
    gamma = np.einsum('nnvw->vw', resolved)
    tau = np.einsum('mn,mnvw->vw', X, resolved)
    Gamma = np.einsum('vwxyIJ,IJ->vwxy', GEN2, c @ c.T)
    return gamma, Gamma, tau, np.sum(c * (c @ X))


def fock(o, c):
    """Photon-diagonal part, tau part, gamma.g matrix, and <X>."""
    gamma, Gamma, tau, x = densities(c)
    k = NCORE
    FA = np.einsum('vw,pqvw->pq', gamma, o.gt[:, :, ACT, ACT])
    FA = FA - 0.5 * np.einsum('vw,pwvq->pq', gamma, o.gt[:, ACT, ACT, :])
    diag, off, dip = (np.zeros_like(o.ht) for _ in range(3))
    diag[:k] = 2 * (o.FI + FA)[:, :k].T
    diag[ACT] = gamma @ o.FI[ACT]
    diag[ACT] += np.einsum('vwxy,qwxy->vq', Gamma, o.gt[:, ACT, ACT, ACT])
    off[:k] = 2 * x * o.g[:k]
    off[ACT] = tau @ o.g[ACT]
    dip[:k] = 2 * o.g[:k]
    dip[ACT] = gamma @ o.g[ACT]
    return diag, -np.sqrt(o.W / 2) * off, dip, x


def slope(F):
    return 2 * (F - F.T)


def rotation_pairs(n):
    kind = np.array([0] * NCORE + [1] * NACT + [2] * (n - NCORE - NACT))
    p, q = np.tril_indices(n, -1)
    keep = kind[p] != kind[q]
    return p[keep], q[keep]


def optimise(m, start, z):
    n = len(start)
    p, q = rotation_pairs(n)

    def rotation(k):
        K = np.zeros((n, n))
        K[p, q], K[q, p] = -k, k
        return K

    def value_and_slope(k):
        K = rotation(k)
        U = expm(K)
        o = dressed(m, start @ U, z)
        e, c = lowest(o)
        diag, off, _, _ = fock(o, c)
        M = expm_frechet(K.T, 2 * U @ (diag + off).T, compute_expm=False)
        return e, M[q, p] - M[p, q]

    best = minimize(value_and_slope, np.zeros(len(p)), jac=True,
                    method='BFGS', options={'gtol': 1e-6, 'maxiter': 400})
    C = start @ expm(rotation(best.x))
    o = dressed(m, C, z)
    e, c = lowest(o)
    diag, off, _, _ = fock(o, c)
    return e, C, c, np.abs(slope(diag + off)[p, q]).max()


def numerical_slope(function, K, step=1e-4):
    """Central difference of function(rotation) along exp(-t K)."""
    return (function(expm(-step * K)) - function(expm(step * K))) / (2 * step)


def random_antisymmetric(n, size):
    B = rng.normal(size=(n, n))
    return size * (B - B.T) / np.linalg.norm(B - B.T)


def fock_space_test():
    """Literal commutator in the full Fock space of four orbitals."""
    full = integrals(2.0, (0.6, 0.0, 0.8))
    Q = np.linalg.qr(rng.normal(size=full.h.shape))[0][:, :4]
    m = changed(full, h=Q.T @ full.h @ Q, g=Q.T @ full.g @ Q,
                q=Q.T @ full.q @ Q, eri=transform(full.eri, Q))
    z, levels = 0.05, 3
    c = rng.normal(size=(NCI, levels))
    c /= np.linalg.norm(c)
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    a = [reduce(np.kron, [sign] * k + [lower] + [np.eye(2)] * (7 - k))
         for k in range(8)]
    E = np.array([[sum(a[2*p+s].T @ a[2*q+s] for s in (0, 1))
                   for q in range(4)] for p in range(4)])

    def onebody(t):
        return np.einsum('pq,pqij->ij', t, E)

    H = onebody(m.h - 0.5 * np.einsum('pqqs->ps', m.eri))
    for p in range(4):
        for q in range(4):
            H += 0.5 * E[p, q] @ onebody(m.eri[p, q])
    D = (m.gnuc - z) * np.eye(256) + onebody(m.g)
    H += 0.5 * (D @ D + onebody(m.q - m.g @ m.g)) + m.enuc * np.eye(256)
    vacuum = np.eye(256)[0]
    core = a[0].T @ a[1].T @ vacuum
    dets = np.array([a[2*(v+1)].T @ a[2*(w+1)+1].T @ core
                     for v in range(2) for w in range(2)]).T
    psi = dets @ PAIRS @ c
    Hpsi = H @ psi + m.W * psi * np.arange(levels)
    Hpsi -= np.sqrt(m.W / 2) * D @ psi @ field(levels)
    commutator = np.zeros((4, 4))
    for p in range(4):
        for q in range(4):
            K = E[p, q] - E[q, p]
            commutator[p, q] = np.vdot(psi, K @ Hpsi) - np.vdot(Hpsi, K @ psi)
    o = dressed(m, np.eye(4), z)
    diag, off, dip, x = fock(o, c)
    gap_energy = abs(np.vdot(psi, Hpsi) - energy(m, np.eye(4), c, z))
    # energy rebuilt from density matrices and the generalized Fock trace
    gamma = np.zeros((4, 4))
    gamma[0, 0] = 2
    gamma[ACT, ACT] = densities(c)[0]
    rebuilt = o.const + 0.5 * (np.trace(diag) + np.sum(gamma * o.ht))
    rebuilt += m.W * np.sum(c**2 * np.arange(levels)) + np.trace(off)
    rebuilt -= np.sqrt(m.W / 2) * o.g0 * x
    gap_density = abs(rebuilt - np.vdot(psi, Hpsi))
    gap = np.abs(commutator - slope(diag + off)).max()
    assert gap_energy < 1e-10 and gap_density < 1e-10 and gap < 1e-10
    assert np.abs(slope(off)).max() > 1e-4
    return gap


commutator_error = fock_space_test()
distances = [5.0, 4.0, 3.5, 3.0, 2.5, 2.0, 1.6]
rows, saved, previous = [], {}, None
fd_error, missing_tau, active_error = 0.0, [], 0.0
for R in distances:
    m = integrals(R, (0, 0, 1))
    n = len(m.h)
    p, q = rotation_pairs(n)
    bare = changed(m, g=0 * m.g, q=0 * m.q, gnuc=0.0)
    mf = scf.RHF(m.mol).run()
    guesses = [m.A @ m.S @ mf.mo_coeff]
    if previous is not None:
        guesses.append(previous)
    # a small random rotation lets the search leave symmetric saddle points
    trials = [optimise(bare, G @ expm(random_antisymmetric(n, 0.05)), 0.0)
              for G in guesses]
    e0, C0, c0, g_bare = min(trials, key=lambda t: t[0])
    previous = C0
    z = mean_D(m, C0, c0)
    frozen = lowest(dressed(m, C0, z))[0]
    e1, C1, c1, g_cav = optimise(m, C0, z)
    assert max(g_bare, g_cav) < 2e-5
    assert frozen - e1 > -1e-9
    # every pair rotation, away from any stationary point
    Ct = C0 @ expm(random_antisymmetric(n, 0.3))
    ot = dressed(m, Ct, z)
    ct = lowest(ot)[1]
    diag, off, _, _ = fock(ot, ct)
    numeric = np.zeros((n, n))
    for i in range(n):
        for j in range(i):
            K = np.zeros((n, n))
            K[i, j], K[j, i] = 1, -1
            numeric[i, j] = numerical_slope(
                lambda U: energy(m, Ct @ U, ct, z), K)
            numeric[j, i] = -numeric[i, j]
    fd_error = max(fd_error, np.abs(numeric - slope(diag + off)).max())
    missing_tau.append(np.abs(numeric - slope(diag)).max())
    active_error = max(active_error, abs(slope(diag + off)[2, 1]))
    off1 = fock(dressed(m, C1, z), c1)[1]
    rows.append(dict(
        R=R, e0=e0, e1=e1, relax=frozen - e1, d0=z / COUPLING,
        d1=mean_D(m, C1, c1) / COUPLING,
        occ0=np.linalg.eigvalsh(densities(c0)[0])[0],
        occ1=np.linalg.eigvalsh(densities(c1)[0])[0],
        nph=np.sum(c1**2 * np.arange(LEVELS)),
        off=np.linalg.norm(slope(off1)[p, q])))
    saved[R] = (m, C0, c0, z, C1, c1, e0, e1, mf)
assert fd_error < 2e-6
assert min(missing_tau) > 1e-4 and min(missing_tau) > 50 * fd_error
assert active_error < 1e-8
assert rows[0]['occ0'] > 0.5 > rows[-1]['occ0']

# field-free limit against an independent CASSCF implementation
m, C0, c0, z, C1, c1, e0, e1, mf = saved[1.6]
mc = mcscf.CASSCF(mf, NACT, 2)
mc.conv_tol = 1e-10
casscf_error = abs(mc.kernel(m.A @ C0)[0] - e0)
assert casscf_error < 1e-7

# stretched geometry: invariances, truncation, gradient split
m, C0, c0, z, C1, c1, e0, e1, mf = saved[3.0]
moved = integrals(3.0, (0, 0, 1), shift=1.0)
origin_error = abs(lowest(dressed(moved, C1, z))[0] - e1)
assert origin_error < 1e-8
many = 14
e_z = lowest(dressed(m, C1, z), many)[0]
e_zero, c_zero = lowest(dressed(m, C1, 0.0), many)
displacement_error = abs(e_z - e_zero)
truncation_error = abs(e_z - e1)
x_zero = densities(c_zero)[3]
x_error = abs(x_zero - np.sqrt(2 / m.W) * mean_D(m, C1, c_zero))
assert displacement_error < 1e-7 and truncation_error < 1e-5
assert x_error < 1e-6 and abs(x_zero) > 1e-2

o = dressed(m, C0, z)
cq = lowest(o)[1]
diag, off, _, _ = fock(o, cq)
n = len(C0)
p, q = rotation_pairs(n)
total = slope(diag + off)[p, q]
unit = total / np.linalg.norm(total)
K = np.zeros((n, n))
K[p, q], K[q, p] = unit, -unit
part_diag = slope(diag)[p, q] @ unit
part_off = slope(off)[p, q] @ unit
steepest = numerical_slope(lambda U: energy(m, C0 @ U, cq, z), K, 1e-3)
assert abs(steepest - part_diag - part_off) < 2e-6

# displacement tied to the mean dipole: tau is replaced by tau - <X> gamma
cr = rng.normal(size=(NCI, LEVELS))
cr /= np.linalg.norm(cr)
K = random_antisymmetric(n, 1.0)
tied = numerical_slope(
    lambda U: energy(m, C0 @ U, cr, mean_D(m, C0 @ U, cr)), K)
diag, off, dip, x = fock(dressed(m, C0, mean_D(m, C0, cr)), cr)
fixed_formula = 0.5 * np.sum(slope(diag + off) * K)
extra = 0.5 * np.sqrt(m.W / 2) * x * np.sum(slope(dip) * K)
tied_error = abs(tied - fixed_formula - extra)
assert tied_error < 2e-6 and abs(extra) > 1e-5

# Hellmann-Feynman derivative with full reoptimization
dW = 1e-3
plus = optimise(changed(m, W=PHOTON + dW), C1, z)[0]
minus = optimise(changed(m, W=PHOTON - dW), C1, z)[0]
o = dressed(m, C1, z)
off = fock(o, c1)[1]
x1 = densities(c1)[3]
coupling_energy = np.trace(off) - np.sqrt(PHOTON / 2) * o.g0 * x1
hf = np.sum(c1**2 * np.arange(LEVELS)) + coupling_energy / (2 * PHOTON)
hf_numeric = (plus - minus) / (2 * dW)
assert abs(hf - hf_numeric) < 2e-6

print(f"mode volume = {VOLUME * 1e27:.1f} nm^3")
print(f"photon energy = {PHOTON:.3f} hartree"
      f" (= {PHOTON * HARTREE / sc.e:.4f} eV)")
print(f"coupling e/sqrt(eps0 V) = {COUPLING:.6f} hartree^0.5/bohr")
print(f"basis functions = {n}, photon levels = {LEVELS},"
      f" singlet CI functions = {NCI}")
print("R/angstrom  E_free/hartree  E_cavity/hartree  shift/mEh  relax/mEh")
for r in rows[::-1]:
    print(f"{r['R']:5.1f} {r['e0']:15.7f} {r['e1']:15.7f}"
          f" {1e3 * (r['e1'] - r['e0']):10.4f} {1e3 * r['relax']:10.5f}")
print("R/angstrom  dipole free, cavity/(e bohr)  weak occupation free,"
      " cavity  <b+b>  off-diag gradient norm/mEh")
for r in rows[::-1]:
    print(f"{r['R']:5.1f} {r['d0']:9.4f} {r['d1']:9.4f} {r['occ0']:9.5f}"
          f" {r['occ1']:9.5f} {r['nph']:10.6f} {1e3 * r['off']:9.4f}")
shift3 = e1 - e0
print(f"cavity shift at 3.0 angstrom = {1e3 * shift3:.4f} mEh"
      f" (= {1e3 * shift3 * HARTREE / sc.e:.3f} meV)")
print("photon-level weights at 3.0 angstrom =",
      ' '.join(f"{w:.3e}" for w in np.sum(c1**2, axis=0)))
print("steepest slope at field-free orbitals, 3.0 angstrom (mEh/rad):")
print(f"  photon-diagonal part = {1e3 * part_diag:.5f}")
print(f"  photon-off-diagonal part = {1e3 * part_off:.5f}")
print(f"  sum = {1e3 * (part_diag + part_off):.5f},"
      f" finite difference = {1e3 * steepest:.5f}")
print(f"tied displacement: numerical slope = {tied:.7f} hartree/rad")
print(f"  fixed-z formula = {fixed_formula:.7f}, extra term = {extra:.7f}")
print(f"dE/d(photon energy): formula = {hf:.7f}, numerical = {hf_numeric:.7f}")
print(f"largest commutator mismatch = {commutator_error:.1e} hartree")
print(f"largest finite-difference mismatch on curve = {fd_error:.1e} hartree")
print(f"mismatch without tau, smallest and largest on curve ="
      f" {min(missing_tau):.2e}, {max(missing_tau):.2e} hartree")
print(f"active-active gradient after CI = {active_error:.1e} hartree")
print(f"field-free CASSCF mismatch = {casscf_error:.1e} hartree")
print(f"origin-shift change = {origin_error:.1e} hartree")
print(f"change from z to 0 with {many} levels ="
      f" {displacement_error:.1e} hartree")
print(f"photon truncation error = {truncation_error:.1e} hartree")
print("all assertions hold")
```

Printed output:

```
mode volume = 1.0 nm^3
photon energy = 0.100 hartree (= 2.7211 eV)
coupling e/sqrt(eps0 V) = 0.043153 hartree^0.5/bohr
basis functions = 11, photon levels = 5, singlet CI functions = 3
R/angstrom  E_free/hartree  E_cavity/hartree  shift/mEh  relax/mEh
  1.6      -7.9959167      -7.9927057     3.2110    0.04047
  2.0      -7.9892729      -7.9854813     3.7916    0.08112
  2.5      -7.9677440      -7.9629915     4.7525    0.16179
  3.0      -7.9488017      -7.9428380     5.9638    0.23282
  3.5      -7.9375296      -7.9308101     6.7195    0.17643
  4.0      -7.9325333      -7.9258648     6.6685    0.13275
  5.0      -7.9299229      -7.9235725     6.3504    0.09517
R/angstrom  dipole free, cavity/(e bohr)  weak occupation free, cavity  <b+b>  off-diag gradient norm/mEh
  1.6   -2.1847   -2.2042   0.04060   0.04005   0.000186    0.4148
  2.0   -2.3616   -2.3984   0.06777   0.06751   0.000602    0.7093
  2.5   -2.3810   -2.4685   0.13910   0.13822   0.001625    1.0878
  3.0   -1.9307   -2.0765   0.28144   0.28228   0.003129    1.6843
  3.5   -1.1149   -1.1754   0.49243   0.51451   0.002949    2.2680
  4.0   -0.4890   -0.4613   0.68634   0.72345   0.001404    1.9265
  5.0   -0.0658   -0.0494   0.89417   0.91665   0.000171    0.6767
cavity shift at 3.0 angstrom = 5.9638 mEh (= 162.283 meV)
photon-level weights at 3.0 angstrom = 9.970e-01 2.971e-03 7.723e-05 1.091e-06 1.744e-08
steepest slope at field-free orbitals, 3.0 angstrom (mEh/rad):
  photon-diagonal part = 16.14552
  photon-off-diagonal part = -0.24859
  sum = 15.89693, finite difference = 15.89700
tied displacement: numerical slope = -0.0576225 hartree/rad
  fixed-z formula = -0.0581106, extra term = 0.0004882
dE/d(photon energy): formula = -0.0069712, numerical = -0.0069713
largest commutator mismatch = 1.6e-15 hartree
largest finite-difference mismatch on curve = 3.5e-09 hartree
mismatch without tau, smallest and largest on curve = 5.77e-04, 8.31e-03 hartree
active-active gradient after CI = 2.7e-15 hartree
field-free CASSCF mismatch = 8.9e-16 hartree
origin-shift change = 1.8e-15 hartree
change from z to 0 with 14 levels = 1.8e-15 hartree
photon truncation error = 1.7e-10 hartree
all assertions hold
```
